Oxygen chemical potential of an electrode in equilibrium with liquid water, part 1

(Sections cited here and not found follow in the second part.)

**1. From exchange with water to the electrode potential**

Q: First-principles phase diagrams of oxides are drawn against an oxygen chemical potential. For a crystal in a furnace I know what sets it: oxygen gas of known temperature and pressure. Now put the crystal in water, under a potentiostat, with no oxygen supplied. What is left for that axis to mean?

A: It keeps its meaning, because the definition does not mention a gas. Let G be the Gibbs energy of the solid, its surface included, and let n be the number of oxygen atoms it contains. Then

μ_O = ∂G/∂n

at fixed temperature T, fixed pressure and fixed amounts of the other elements. It is the free energy gained by the solid per added oxygen atom. The atom is added as a neutral whole, nucleus and electrons together. A supplier of oxygen fixes μ_O if it exchanges oxygen with the solid freely in both directions. In the furnace the supplier is O₂ gas. In the beaker it can be water.

Q: Then "atomic oxygen" is not a vapour of free O atoms?

A: No. It is the component oxygen, counted per atom. Free atoms would lie far higher in energy than atoms bound in O₂, and they play no part here. Since a chemical potential needs a zero, I choose half the chemical potential of O₂ gas at the standard pressure p° = 1 bar and at the same temperature T:

Δμ_O = μ_O − ½μ°_O2(T).

The superscript ° marks a standard state. For the gases this is the ideal gas at 1 bar, and for water it is the pure liquid at 1 bar. Choosing this zero does not assume that any oxygen gas is present.

Q: Water contains hydrogen as well. If the solid takes an oxygen atom from a water molecule, where does the rest go?

A: The two hydrogen nuclei go into the solution as protons, and the two electrons left over go into the electrode:

H₂O(liquid) ⇌ O(in the solid) + 2H⁺(solution) + 2e⁻(electrode).

The charges balance, and so do the atoms. The potentiostat takes up the electrons through the external circuit, and the solution is large enough for its composition to stay fixed.

Q: Protons and electrons are charged. Their energies depend on the electrostatic potential where they sit, and the zero of that potential is arbitrary. How can you write an equilibrium condition with them?

A: I use electrochemical potentials, which contain the electrostatic energy. Let φ_S be the potential inside the solution and φ_M that inside the electrode. With e > 0 the elementary charge,

η_H = μ_H + eφ_S,
η_e = μ_e − eφ_M.

Here μ_H and μ_e are the chemical parts for the proton and the electron. The sum is

η_H + η_e = μ_H + μ_e − e(φ_M − φ_S).

If the same constant is added to φ_M and φ_S, the sum does not change, so the arbitrary zero has gone. The difference φ_M − φ_S stays, and it is through this difference that the electrode potential acts.

Now let dn oxygen atoms pass from water to the solid. The total free energy, with the work on the external circuit counted in η_e, changes by

dG_total = (μ_O + 2η_H + 2η_e − μ_w) dn,

where μ_w is the chemical potential of the liquid water. Because dn may have either sign, the free energy can be at a minimum only if the bracket vanishes:

μ_O = μ_w − 2(η_H + η_e).  (1)

Q: I object to the neutral oxygen atom. In an oxide the oxygen is closer to O²⁻. Should the count of electrons not change?

A: Write the exchange with ions and see. The reaction is then H₂O ⇌ O²⁻(solid) + 2H⁺, with the condition

μ_w = η_ion + 2η_H,

where η_ion is the electrochemical potential of O²⁻ in the solid. An ion of charge −2e is a neutral atom plus two electrons. If the solid is in internal electronic equilibrium with the electrode, then

η_ion = μ_O + 2η_e.

Substitution gives μ_w = μ_O + 2η_e + 2η_H, which is equation (1) again. The assumed charge state has dropped out. What has come to light is a condition: electrons must equilibrate through the solid. A thick insulating film with a voltage across it does not meet it.

Q: Equation (1) still contains η_H + η_e, which nobody measures. How does a voltmeter reading get in?

A: Through a second electrode. Place an inert metal in the same solution, at the same temperature, and supply it with H₂ at 1 bar. This is the reversible hydrogen electrode, RHE. At its surface

½H₂ ⇌ H⁺ + e⁻(reference),

so that

½μ°_H2 = η_H + η_e,ref.  (2)

The voltmeter compares the electrons in the two metals. An electron has charge −e, so the metal with the more positive potential has the lower electron energy. If U_RHE is the potential of the working electrode relative to the reference, then

η_e − η_e,ref = −eU_RHE.  (3)

Add η_H + η_e,ref to both sides of (3) and use (2) on the right:

η_H + η_e = ½μ°_H2 − eU_RHE.  (4)

The same η_H was used at both electrodes. That holds if the solution has the same acidity at both electrodes and no current causes a voltage drop between them.

Q: So put (4) into (1). The factor two multiplies everything?

A: Yes, because two proton–electron pairs leave each water molecule:

μ_O = μ_w − 2(½μ°_H2 − eU_RHE)
    = μ_w − μ°_H2 + 2eU_RHE.  (5)

A more positive electrode binds the released electrons more strongly. Stripping water of its hydrogen then costs less, and oxygen is offered to the solid at a higher chemical potential. The rise is 2 eV per volt.

There is a limiting case that can be reached without electrochemistry. At U_RHE = 0 equation (5) reads μ_O = μ_w − μ°_H2. This is the condition for the reaction H₂ + O(in the solid) ⇌ H₂O, that is, for a solid in contact with water and with hydrogen at 1 bar. A working electrode at zero volts on this scale has the same electron energy as the hydrogen electrode, so the two conditions ought to agree, and they do.

Q: Your zero was half of O₂, but (5) has water and hydrogen in it.

A: They are connected by the formation reaction H₂ + ½O₂ → H₂O(liquid). Its standard free energy per molecule is

Δ_fG° = μ°_w − μ°_H2 − ½μ°_O2.

If the water is not pure, its activity a_w enters as

μ_w = μ°_w + k_BT ln a_w,

with k_B the Boltzmann constant. Solve the first relation for μ°_w and insert it in the second:

μ_w = μ°_H2 + ½μ°_O2 + Δ_fG° + k_BT ln a_w.

Now insert this in (5). The terms +μ°_H2 and −μ°_H2 cancel. Moving ½μ°_O2 to the left leaves

Δμ_O = Δ_fG° + 2eU_RHE + k_BT ln a_w.

With the definition

E° = −Δ_fG°/(2e),  (6)

we have Δ_fG° = −2eE°, and therefore

Δμ_O = 2e(U_RHE − E°) + k_BT ln a_w.  (7)

For pure water the last term is zero. The factor 2e multiplies the whole difference of potentials. At U_RHE = E° the oxygen in the solid has the same chemical potential as oxygen in O₂ gas at 1 bar.

Q: I have heard that acidity matters in electrochemistry. There is no pH in (7).

A: It is contained in the reference electrode, which sits in the same solution. To see it, use the standard hydrogen electrode, SHE, whose protons have activity one. For a solution of proton activity a, with pH = −log₁₀ a,

μ_H = μ°_H + k_BT ln a = μ°_H − k_BT ln10 · pH.

Write condition (2) for both references. I assume that any potential step at the junction between the two solutions has been corrected for, so that φ_S is common:

SHE:  ½μ°_H2 = μ°_H + eφ_S + η_e,SHE,
RHE:  ½μ°_H2 = μ°_H − k_BT ln10 · pH + eφ_S + η_e,RHE.

Subtract the first line from the second:

η_e,RHE − η_e,SHE = k_BT ln10 · pH.

Electrons in the RHE metal lie higher, so its potential is lower than that of the SHE by (k_BT ln10/e) pH. A given working electrode therefore reads higher against the RHE:

U_RHE = U_SHE + (k_BT ln10/e) pH.  (8)

At 298.15 K, where k_BT = 0.02569 eV, the coefficient is 0.05916 V per pH unit. At fixed U_RHE the oxygen chemical potential does not depend on pH. At fixed U_SHE it rises by 2 × 0.05916 eV, about 0.118 eV, per pH unit.

Q: So far E° is a symbol. What is its value, and does it come from theory or from measurement?

A: From measured thermochemistry. Equation (7) follows from equilibrium, while the number depends on how strongly nature binds water. The formation enthalpy of the liquid is −2.9624 eV per molecule. The products T × S at 298.15 K, with S the standard entropy, are 0.2162 eV for liquid water, 0.4038 eV for H₂ and 0.6339 eV for O₂. Hence

TΔ_fS° = 0.2162 − 0.4038 − ½(0.6339) = −0.5046 eV,
Δ_fG° = −2.9624 − (−0.5046) = −2.4578 eV,
E° = 2.4578/2 = 1.2289 V.

Rounded, this is 1.23 V, and for pure water at 298 K the law reads

Δμ_O = 2e(U_RHE − 1.23 V).  (9)

The rounding lowers Δμ_O by 0.0022 eV, which is too little to matter beside errors in computed oxide energies.

Q: That rests on one set of tabulated values for the liquid. Is there another way to the same number?

A: One can go by way of the vapour. Liquid water in equilibrium with its saturated vapour has the same chemical potential as the vapour. The vapour is dilute enough to be treated as an ideal gas, and the free energy of an ideal gas can be calculated from its molecules.

For N molecules in a volume V, each with partition function Q, the Helmholtz energy is −k_BT ln(Q^N/N!). For large N, ln N! ≈ N ln N − N, and its derivative with respect to N is ln N. The chemical potential is therefore −k_BT ln(Q/N). The translational part of Q is V(2πmk_BT/h²)^(3/2), where m is the molecular mass and h the Planck constant. At pressure p° we also have V/N = k_BT/p°. With energies counted from the molecular ground state, whose energy per molecule is the enthalpy H(0) of the gas at 0 K,

g(T) − H(0) = −k_BT ln[(2πmk_BT/h²)^(3/2) (k_BT/p°) q],  (10)

where g is the standard Gibbs energy per molecule and q collects rotation, vibration and electron spin. The entropy is S = −dg/dT.

With rigid rotors, harmonic vibrations and measured spectroscopic constants, T × S comes out as 0.4036 eV for H₂, 0.6339 eV for O₂ and 0.5832 eV for water vapour. The tabulated values are 0.4038, 0.6339 and 0.5835 eV.

The formation enthalpy of the vapour is −2.5063 eV and the saturation pressure is 0.0317 bar. Therefore

Δ_fG° = −2.5063 − [0.5832 − 0.4036 − ½(0.6339)] + 0.02569 ln(0.0317)
      = −2.5063 + 0.1374 − 0.0887
      = −2.4576 eV.

This gives E° = 1.2288 V, in agreement with the first value to within 0.0002 V. The last digit depends on the rotor model: centrifugal distortion raises T × S of H₂ to 0.4038 eV and gives 1.2287 V, while the tabulated gas entropies give 1.2289 V. The tabulated entropies of the gases are themselves largely spectroscopic, and the data for liquid and vapour are linked by the heat of vaporisation and the saturation pressure. The agreement therefore shows that the data and the gas formula are consistent. It is not a second, independent measurement of E°.

**2. Oxygen pressure, computed energies and an iridium anode**

Q: Before I go on objecting, what exactly do we have?

A: The quantity Δμ_O is the chemical potential of oxygen in the solid, per atom, relative to half of O₂ gas at 1 bar and the same temperature. U_RHE is the electrode potential against a hydrogen electrode at 1 bar in the same solution. If the solid exchanges oxygen with water of activity a_w in equilibrium, then

Δμ_O = 2e(U_RHE − E°) + k_BT ln a_w,

with E° = −Δ_fG°/(2e) = 1.2289 V at 298.15 K, where Δ_fG° is the formation free energy of liquid water. The potential against the standard hydrogen electrode is U_SHE, and U_RHE = U_SHE + 0.05916 V × pH. Finally, g(T) − H(0) is the standard Gibbs energy of a gas molecule, counted from its enthalpy at 0 K.

Q: I think more easily in pressures. Which oxygen gas would do the same to my crystal as water at a given potential?

A: Half a molecule of ideal O₂ gas at pressure p has the chemical potential ½μ°_O2 + ½k_BT ln(p/p°). Set its excess over ½μ°_O2 equal to Δμ_O, for pure water:

½k_BT ln(p/p°) = 2e(U_RHE − E°).

Multiply by 2/(k_BT) and take the exponential:

p/p° = exp[4e(U_RHE − E°)/(k_BT)].  (11)

The factor is 4e because an O₂ molecule needs two water molecules, each of which releases two electrons. One decade of pressure corresponds to k_BT ln10/(4e), or about 0.015 V.

At U_RHE = 0.400 V the formula gives 10⁻⁵⁶ bar. At 1 bar a cubic metre holds 2.4 × 10²⁵ molecules, so at this pressure it would hold about 2 × 10⁻³¹ on average. O₂ gas at that density could not supply oxygen at any useful rate. The number expresses a chemical potential, and in the beaker the exchange itself runs through the water.

For a solid in exchange equilibrium with water, the electrode potential against the RHE now fixes the oxygen chemical potential, which can also be expressed as an equivalent O₂ pressure. What remains is to check the law by counting molecules, to see what oxygen evolution does to it, and to use it with computed energies and for an iridium anode.
